**Equal-weight and sequentially filled jammed chains**

With nearest-neighbour exclusion on a long chain, equal weighting of all jammed configurations gives the typical coverage $q=N/L=0.411$, where $N$ is the number of particles and $L$ the number of sites. Random sequential adsorption (RSA) gives $(1-e^{-2})/2=0.432$. The program enumerates jammed states from the definition and asserts that their numbers agree with the counting formula on a ring of 18 sites. It also asserts the mean, variance and large-deviation exponent against the counting formula on long rings. RSA probabilities are propagated through all partial fillings of small rings, and a simulation of 400,000 sites tests the coverage, the empty-run probabilities and the distances between particles. The output shows that RSA favours dense states on rings of 6 and 12 sites. For an illustrative hafnium precursor on Si(001) dimer rows, it converts both coverages to molecules per nm² and oxide thickness. The site spacings are rounded to 0.38 and 0.76 nm, which makes these figures about 2% higher than the lattice spacings of 0.384 and 0.768 nm would. The diameter of 0.60 nm is chosen so that a molecule blocks only the adjacent sites in its row. A real hafnium amide of the assumed molar mass, 355 g/mol, is about 0.87 nm wide and would also block second neighbours and sites in adjacent rows, so these figures are not predictions for it. It also sizes unfinished saturation, hopping, desorption, dead sites and dipole repulsion for assumed inputs.

## Verification by program

```python
"""
Result under test: on a long chain with nearest-neighbour exclusion, equal
weighting of all jammed configurations gives typical coverage 0.411, the root
of 23 q^3 - 23 q^2 + 8 q - 1 = 0, whereas random sequential adsorption (RSA)
gives (1 - exp(-2))/2 = 0.432.
Symbols: L = number of sites, N = number of particles, coverage q = N/L,
x = root of x^2 + x^3 = 1 (x^2, x^3 are the probabilities of distances 2, 3),
chi = L * variance of coverage, tau = attempt rate per site * time.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln


def neighbour_sites(mask, L, ring=True):
    """Bit mask of all sites next to an occupied site."""
    full = (1 << L) - 1
    result = ((mask << 1) & full) | (mask >> 1)
    if ring:
        result = result | (mask >> (L - 1)) | ((mask & 1) << (L - 1))
    return result


def enumerate_jammed(L, ring=True):
    """All jammed masks and their particle numbers, from the definition."""
    masks = np.arange(1 << L, dtype=np.int64)
    near = neighbour_sites(masks, L, ring)
    good = ((masks & near) == 0) & ((masks | near) == (1 << L) - 1)
    masks = masks[good]
    return masks, sum((masks >> i) & 1 for i in range(L))


def rsa_probabilities(L):
    """Exact RSA probability of each jammed state of a ring."""
    current, final = {0: 1.0}, {}
    while current:
        following = {}
        for mask, p in current.items():
            closed = mask | neighbour_sites(mask, L)
            free = [i for i in range(L) if not (closed >> i) & 1]
            if not free:
                final[mask] = p
            for i in free:
                new = mask | (1 << i)
                following[new] = following.get(new, 0.0) + p / len(free)
        current = following
    return final


def ring_counts(L, w2=1.0, w3=1.0):
    """Particle numbers, log weights and probabilities on a ring."""
    N = np.arange((L + 2) // 3, L // 2 + 1)
    n2, n3 = 3 * N - L, L - 2 * N
    logw = (np.log(L / N) + gammaln(N + 1) - gammaln(n2 + 1)
            - gammaln(n3 + 1) + n2 * np.log(w2) + n3 * np.log(w3))
    prob = np.exp(logw - logw.max())
    return N, logw, prob / prob.sum()


def weighted_coverage(w2, w3):
    """Infinite-chain coverage with weights w2, w3 for distances 2, 3."""
    root = brentq(lambda y: w2 * y**2 + w3 * y**3 - 1, 0.01, 5, xtol=1e-14)
    return 1 / (2 * w2 * root**2 + 3 * w3 * root**3)


def entropy(q):
    return (q * np.log(q) - (3 * q - 1) * np.log(3 * q - 1)
            - (1 - 2 * q) * np.log(1 - 2 * q))


def rsa_coverage(tau):
    return -np.expm1(-2 * (-np.expm1(-tau))) / 2


def simulate_rsa(L, rng, dead_fraction=0.0):
    """One random first attempt per site; blocked sites stay blocked."""
    times = rng.exponential(size=L)
    live = (rng.random(L) >= dead_fraction).tolist()
    occupied = [False] * L
    for i in np.argsort(times).tolist():
        if live[i] and not occupied[i - 1] and not occupied[i + 1 - L]:
            occupied[i] = True
    return np.array(occupied), times


# ---------- equal weighting ----------
x = brentq(lambda y: y**2 + y**3 - 1, 0.1, 1, xtol=1e-15)
q_equal = 1 / (2 * x**2 + 3 * x**3)
q_rsa = (1 - np.exp(-2)) / 2
gap = q_rsa - q_equal
chi = x**5 * q_equal**3
cubic_roots = np.roots([23, -23, 8, -1])
real_roots = cubic_roots[np.abs(cubic_roots.imag) < 1e-9].real
assert len(real_roots) == 1 and abs(real_roots[0] - q_equal) < 1e-10

_, numbers18 = enumerate_jammed(18)
N18, log18, _ = ring_counts(18)
assert len(numbers18) == np.rint(np.exp(log18)).sum()
for n, lw in zip(N18, log18):
    assert np.sum(numbers18 == n) == round(float(np.exp(lw)))

N, _, prob = ring_counts(2000)
mean_N = np.sum(prob * N)
var_N = np.sum(prob * (N - mean_N)**2)
assert abs(mean_N / 2000 - q_equal) < 1e-8
assert abs(var_N / 2000 / chi - 1) < 1e-5
h = 1e-4
curvature = (entropy(q_equal + h) - 2 * entropy(q_equal)
             + entropy(q_equal - h)) / h**2
assert abs(-1 / curvature / chi - 1) < 1e-4
assert abs(entropy(q_equal) + np.log(x)) < 1e-10

L_big = 20000
N, logw, _ = ring_counts(L_big)
near_rsa = np.argmin(np.abs(N / L_big - q_rsa))
exponent_count = (logw.max() - logw[near_rsa]) / L_big
exponent = entropy(q_equal) - entropy(q_rsa)
assert abs(exponent_count - exponent) < 1e-4

L_row = 1000
N, _, prob = ring_counts(L_row)
inside = prob[np.abs(N / L_row - q_equal) <= 0.01].sum()
tail = prob[N / L_row >= q_rsa].sum()

# ---------- random sequential adsorption ----------
six = rsa_probabilities(6)
dense6 = [p for m, p in six.items() if bin(m).count("1") == 3]
sparse6 = [p for m, p in six.items() if bin(m).count("1") == 2]
assert len(dense6) == 2 and len(sparse6) == 3
assert np.allclose(dense6, 1 / 3) and np.allclose(sparse6, 1 / 9)

twelve = rsa_probabilities(12)
table12 = []
for n in (4, 5, 6):
    p = [v for m, v in twelve.items() if bin(m).count("1") == n]
    table12.append((n, len(p), np.mean(p) * len(twelve)))
assert table12[0][2] < table12[1][2] < table12[2][2]
eighteen = rsa_probabilities(18)
assert len(eighteen) == len(numbers18)
ring_rsa = sum(p * bin(m).count("1") for m, p in eighteen.items()) / 18
assert abs(ring_rsa - q_rsa) < 1e-7

rng = np.random.default_rng(7)
L_sim = 400000
occupied, times = simulate_rsa(L_sim, rng)
assert abs(occupied.mean() - q_rsa) < 1.5e-3   # about seven standard errors
at_one = occupied & (times <= 1)
assert abs(at_one.mean() - rsa_coverage(1.0)) < 2e-3
for n in (2, 3, 4):
    empty_run = np.ones(L_sim, dtype=bool)
    for shift in range(n):
        empty_run &= ~np.roll(at_one, -shift)
    formula = np.exp(-(n - 2) - 2 * (1 - np.exp(-1)))
    assert abs(empty_run.mean() - formula) < 5e-3   # sampling error
distances = np.diff(np.flatnonzero(occupied))
assert set(distances.tolist()) == {2, 3}
share3_rsa = (1 - 2 * q_rsa) / q_rsa
assert abs(np.mean(distances == 3) - share3_rsa) < 5e-3

# ---------- each hop makes room for at most one particle ----------
for mask in twelve:
    hops = 0
    for i in range(12):
        for step in (-1, 1):
            if (mask >> i) & 1:
                moved = (mask ^ (1 << i)) | (1 << ((i + step) % 12))
                near = neighbour_sites(moved, 12)
                if moved & near == 0:
                    hops += 1
                    assert 12 - bin(moved | near).count("1") <= 1
    assert hops == 2 * (12 - 2 * bin(mask).count("1"))

# ---------- example: illustrative Hf precursor on Si(001) dimer rows --------
# diameter chosen so that only adjacent sites in the row are blocked;
# a real amide of this molar mass is wider (about 0.87 nm)
spacing, row_spacing, diameter = 0.38, 0.76, 0.60      # nm
temperature, pressure_torr = 520.0, 0.1                # K, Torr
pulse, purge = 0.2, 5.0                                # s
molar_mass, sticking = 355.0, 1e-3                     # g/mol, none
hf_density = 28.0                                      # Hf atoms per nm^3
hop_barrier, hop_prefactor = 1.7, 1e13                 # eV, 1/s
des_barrier, des_prefactor = 2.0, 1e15                 # eV, 1/s
dead, dipole_debye = 0.03, 1.0                         # none, debye
assert spacing < diameter < min(2 * spacing, row_spacing)
site_density = 1 / (spacing * row_spacing)
kT = const.k * temperature
kT_eV = kT / const.e

# unfinished saturation
mass = molar_mass * 1e-3 / const.N_A
flux = pressure_torr * const.torr / np.sqrt(2 * np.pi * mass * kT)
attempt_rate = sticking * flux * 1e-18 / site_density
tau_pulse = attempt_rate * pulse
shortfall = q_rsa - rsa_coverage(tau_pulse)

# hopping and desorption
hop_rate = hop_prefactor * np.exp(-hop_barrier / kT_eV)
hop_gain = 2 * (1 - 2 * q_rsa) * hop_rate * pulse
critical_barrier = kT_eV * np.log(
    2 * (1 - 2 * q_rsa) * hop_prefactor * pulse / gap)
des_rate = des_prefactor * np.exp(-des_barrier / kT_eV)
des_loss = q_rsa * -np.expm1(-des_rate * purge)

# dead sites: average over live segments of every length
n_max = 1500
rsa_mean = np.zeros(n_max + 1)
running = 0.0
for n in range(1, n_max + 1):
    if n >= 2:
        running += rsa_mean[n - 2]
    rsa_mean[n] = 1 + 2 * running / n
count, total = [0, 1, 1], [0, 1, 1]
for n in range(3, n_max + 1):
    count.append(count[n - 2] + count[n - 3])
    total.append(count[n] + total[n - 2] + total[n - 3])
equal_mean = np.array([0.0] + [(total[n] + total[n - 1])
                               / (count[n] + count[n - 1])
                               for n in range(1, n_max + 1)])
_, numbers_open = enumerate_jammed(12, ring=False)
assert abs(numbers_open.mean() - equal_mean[12]) < 1e-12
segment_density = dead**2 * (1 - dead)**np.arange(n_max + 1)
q_equal_dead = np.sum(segment_density * equal_mean)
q_rsa_dead = np.sum(segment_density * rsa_mean)
occupied_dead, _ = simulate_rsa(L_sim, rng, dead)
assert abs(occupied_dead.mean() - q_rsa_dead) < 2e-3   # sampling error

# dipole repulsion: parallel dipoles normal to the surface, unscreened
dipole = dipole_debye * 1e-21 / const.c


def pair_energy(r_nm):
    return dipole**2 / (4 * np.pi * const.epsilon_0 * (r_nm * 1e-9)**3)


u2, u3 = pair_energy(2 * spacing), pair_energy(3 * spacing)
w2, w3 = np.exp(-u2 / kT), np.exp(-u3 / kT)
q_dipole = weighted_coverage(w2, w3)
N, _, prob = ring_counts(2000, w2, w3)
assert abs(np.sum(prob * N) / 2000 - q_dipole) < 1e-8
field = 1e-3
response = weighted_coverage(np.exp(-field), np.exp(-field)) - q_equal
assert abs(response / (-field * chi) - 1) < 1e-2   # second order in field
along = spacing * np.arange(-4000, 4001)
row_sum = sum(np.sum(pair_energy(np.hypot(along, m * row_spacing)))
              for m in range(1, 401))
shift_rows = -2 * q_equal * row_sum / kT * chi

# ---------- output ----------
print(f"x, root of x^2+x^3=1: {x:.6f}")
print(f"equal weight: share of distance 2: {x**2:.4f}")
print(f"equal weight: share of distance 3: {x**3:.4f}")
print(f"equal weight: mean distance: {1/q_equal:.4f} sites")
print(f"equal-weight coverage: {q_equal:.5f}")
print(f"RSA coverage: {q_rsa:.5f}")
print(f"RSA minus equal weight: {gap:.5f}")
print(f"RSA: share of distance 3: {share3_rsa:.4f}")
print(f"entropy at maximum: {entropy(q_equal):.5f} per site")
print(f"entropy at RSA coverage: {entropy(q_rsa):.5f} per site")
print(f"large-deviation exponent: {exponent:.5f} per site")
print(f"chi = L*Var(coverage): {chi:.5f}")
print(f"L=1000: standard deviation of coverage: {np.sqrt(chi/L_row):.5f}")
print(f"L=1000: share within 0.01 of typical: {inside:.4f}")
print(f"L=1000: share at or above RSA coverage: {tail:.2e}")
print(f"L=18: number of jammed states: {len(numbers18)}")
print(f"L=6: RSA probability, each dense state: {dense6[0]:.4f}")
print(f"L=6: RSA probability, each sparse state: {sparse6[0]:.4f}")
for n, states, ratio in table12:
    print(f"L=12, N={n}: {states} states, mean RSA/equal weight {ratio:.3f}")
print(f"simulated RSA coverage, {L_sim} sites: {occupied.mean():.4f}")
print(f"RSA coverage at tau=1: formula {rsa_coverage(1.0):.4f}, "
      f"simulation {at_one.mean():.4f}")
print(f"inputs: site {spacing} nm, row {row_spacing} nm, "
      f"diameter {diameter} nm")
print(f"inputs: {temperature:.0f} K, {pressure_torr} Torr, "
      f"pulse {pulse} s, purge {purge} s")
print(f"inputs: {molar_mass:.0f} g/mol, sticking {sticking:.0e}, "
      f"Hf density {hf_density:.0f} nm^-3")
print(f"site density: {site_density:.3f} nm^-2")
for label, q in (("equal weight", q_equal), ("RSA", q_rsa)):
    print(f"{label}: {q*site_density:.3f} molecules nm^-2, "
          f"oxide {q*site_density/hf_density:.4f} nm")
print(f"thermal energy: {kT_eV:.5f} eV")
print(f"attempt rate per site: {attempt_rate:.2f} s^-1")
print(f"tau at end of pulse: {tau_pulse:.3f}")
print(f"coverage missing at end of pulse: {shortfall:.5f}")
print(f"hop input: barrier {hop_barrier} eV, prefactor {hop_prefactor:.0e} s^-1")
print(f"hop rate per direction: {hop_rate:.2e} s^-1")
print(f"coverage gain by hopping, upper estimate: {hop_gain:.2e}")
print(f"hop barrier where upper estimate equals gap: {critical_barrier:.3f} eV")
print(f"desorption input: {des_barrier} eV, {des_prefactor:.0e} s^-1")
print(f"coverage lost by desorption in purge: {des_loss:.2e}")
print(f"dead-site fraction: {dead}")
print(f"with dead sites, coverage per site: equal {q_equal_dead:.5f}, "
      f"RSA {q_rsa_dead:.5f}")
print(f"dipole: {dipole_debye} D, pair energy at distance 2: "
      f"{u2/const.e*1e3:.3f} meV")
print(f"pair energy / thermal energy: {u2/kT:.4f}")
print(f"equal-weight shift, successive dipoles in row: {q_dipole-q_equal:.5f}")
print(f"equal-weight shift, dipoles of other rows: {shift_rows:.5f}")
print("PASS")
```

Printed output:

```
x, root of x^2+x^3=1: 0.754878
equal weight: share of distance 2: 0.5698
equal weight: share of distance 3: 0.4302
equal weight: mean distance: 2.4302 sites
equal-weight coverage: 0.41150
RSA coverage: 0.43233
RSA minus equal weight: 0.02084
RSA: share of distance 3: 0.3130
entropy at maximum: 0.28120 per site
entropy at RSA coverage: 0.26870 per site
large-deviation exponent: 0.01250 per site
chi = L*Var(coverage): 0.01708
L=1000: standard deviation of coverage: 0.00413
L=1000: share within 0.01 of typical: 0.9848
L=1000: share at or above RSA coverage: 2.19e-07
L=18: number of jammed states: 158
L=6: RSA probability, each dense state: 0.3333
L=6: RSA probability, each sparse state: 0.1111
L=12, N=4: 3 states, mean RSA/equal weight 0.358
L=12, N=5: 24 states, mean RSA/equal weight 0.892
L=12, N=6: 2 states, mean RSA/equal weight 3.263
simulated RSA coverage, 400000 sites: 0.4319
RSA coverage at tau=1: formula 0.3588, simulation 0.3587
inputs: site 0.38 nm, row 0.76 nm, diameter 0.6 nm
inputs: 520 K, 0.1 Torr, pulse 0.2 s, purge 5.0 s
inputs: 355 g/mol, sticking 1e-03, Hf density 28 nm^-3
site density: 3.463 nm^-2
equal weight: 1.425 molecules nm^-2, oxide 0.0509 nm
RSA: 1.497 molecules nm^-2, oxide 0.0535 nm
thermal energy: 0.04481 eV
attempt rate per site: 23.61 s^-1
tau at end of pulse: 4.722
coverage missing at end of pulse: 0.00121
hop input: barrier 1.7 eV, prefactor 1e+13 s^-1
hop rate per direction: 3.34e-04 s^-1
coverage gain by hopping, upper estimate: 1.81e-05
hop barrier where upper estimate equals gap: 1.384 eV
desorption input: 2.0 eV, 1e+15 s^-1
coverage lost by desorption in purge: 8.93e-05
dead-site fraction: 0.03
with dead sites, coverage per site: equal 0.40739, RSA 0.42815
dipole: 1.0 D, pair energy at distance 2: 1.422 meV
pair energy / thermal energy: 0.0317
equal-weight shift, successive dipoles in row: -0.00130
equal-weight shift, dipoles of other rows: -0.00293
PASS
```
